# Partial oxidation of gallium selenide: counting atoms, bonds and electrons

A thin film of the layered semiconductor GaSe is exposed to oxygen. Part of it reacts, and the reacted part ends only as gallium sesquiselenide, Ga$_2$Se$_3$, and gallium oxide, Ga$_2$O$_3$. No elemental selenium, selenium oxide or other product forms until part (e), where this assumption is relaxed.

**Structural information**

- In GaSe each gallium atom is bonded to one gallium and three selenium atoms. Each selenium atom is bonded to three gallium atoms and carries one lone pair. A layer has one Ga$_2$Se$_2$ unit per surface cell.
- The Ga–Ga bond in GaSe is about 0.24 nm long. The shortest Ga–Ga distance is about 0.38 nm in Ga$_2$Se$_3$ and 0.30 nm in Ga$_2$O$_3$; these longer contacts are not bonds. Neither product contains Se–Se or O–O bonds.
- Neutral gallium has three valence electrons; neutral selenium and oxygen have six each.

## (a) The balanced reaction

**Question.** Balance the reaction. Is the answer unique? What fraction of the reacted gallium enters the oxide?

**Answer.** Write the unknown amounts as

$$a\,\mathrm{GaSe}+b\,\mathrm{O_2}\rightarrow c\,\mathrm{Ga_2Se_3}+d\,\mathrm{Ga_2O_3}.$$

Conservation of gallium, selenium and oxygen requires, in that order,

$$a=2c+2d,\qquad a=3c,\qquad 2b=3d.$$

Equating the first two expressions for $a$ gives $3c=2c+2d$, so $c=2d$. Then $a=3c=6d$ and $b=3d/2$. Only the overall scale $d$ remains free, so the proportions are unique. With $d=1$,

$$6\,\mathrm{GaSe}+\tfrac32\,\mathrm{O_2}\rightarrow 2\,\mathrm{Ga_2Se_3}+\mathrm{Ga_2O_3}.$$

The oxide holds two of the six gallium atoms. Its fraction of the reacted gallium is therefore

$$x=\frac{2d}{a}=\frac{2}{6}=\frac13.$$

Selenium fixes this number. Ga$_2$Se$_3$ holds 3/2 selenium atoms per gallium atom, whereas GaSe holds one. To keep all the selenium, the selenide needs only a fraction $1-x$ of the gallium, with $\tfrac32(1-x)=1$. This again gives $x=1/3$.

## (b) A film that has reacted in part

**Question.** Only a fraction $r$ of the GaSe has reacted. What fraction of all the gallium in the film is in the oxide?

**Answer.** The reacted gallium is a fraction $r$ of the total, and one third of it enters the oxide:

$$\frac{\text{Ga in oxide}}{\text{all Ga}}=\frac r3.$$

This vanishes for an untouched film and reaches 1/3 when all the GaSe has reacted by this route. The value 1/3 thus refers to reacted gallium, not to the whole of a film that still contains GaSe.

## (c) Oxidation states from bonds

**Question.** Assign a shared electron pair to the more electronegative atom, and split a pair between like atoms equally. Find the oxidation states before and after the reaction, and confirm that the bonds in GaSe account for all its valence electrons.

**Answer.** A Ga$_2$Se$_2$ unit has $2\times3+2\times6=18$ valence electrons. It contains six Ga–Se bonds, one Ga–Ga bond and two selenium lone pairs, which hold

$$6\times2+1\times2+2\times2=18$$

electrons. None is left over.

Selenium is more electronegative than gallium and receives the Ga–Se pairs. Each gallium atom keeps one electron, its half of the Ga–Ga pair. Each selenium atom is assigned three bond pairs and one lone pair, eight electrons in all. Oxidation state is the number of valence electrons of the neutral atom minus the number assigned to it, so in GaSe

$$\mathrm{Ga}:\;3-1=+2,\qquad \mathrm{Se}:\;6-8=-2.$$

In the products gallium has no gallium partner and keeps no valence electron, so its state is $3-0=+3$. Selenium and oxygen have filled octets and are both at $6-8=-2$. The compounds are neutral, as required: $2(+3)+3(-2)=0$ for each. In O$_2$ the bonding electrons are split between like atoms, so oxygen starts at zero.

These are formal states. The real bonds are polar and partly covalent, and the charge near an atom need not be a whole number of electrons.

## (d) The source of the electrons

**Question.** Which atoms lose the electrons that oxygen gains, and which bonds held those electrons? Does gallium have to enter the oxide in order to be oxidized?

**Answer.** Take the reaction with six GaSe. Three oxygen atoms go from 0 to $-2$ and gain

$$N_{\mathrm O}=3\times2=6$$

electrons. Selenium stays at $-2$ and supplies none. All six gallium atoms go from $+2$ to $+3$ and supply

$$N_{\mathrm{Ga}}=6\times(3-2)=6$$

electrons. The balance closes with gallium as the sole source.

In GaSe, the one electron that each gallium atom keeps is its half of a Ga–Ga pair. Six gallium atoms form three such bonds, because each bond joins two atoms. No Ga–Ga bond survives in the products, so all three are broken, and they held

$$3\times2=6$$

electrons. In this accounting the broken Ga–Ga bonds therefore supply every electron that oxygen takes. One broken bond pays for one oxygen atom.

Gallium need not enter the oxide to be oxidized. Of the six electrons, four come from the gallium atoms that end in Ga$_2$Se$_3$ and two from those that end in Ga$_2$O$_3$. The two atoms that join the oxide leave two selenium atoms behind. The other four gallium atoms are then combined with six selenium atoms in total instead of four, as two units of Ga$_2$Se$_3$ require.

The electron balance also gives $x$, provided all selenium stays at $-2$. It restates the atom balance in terms of charge and is not independent of it. Per GaSe, the oxide contains $3x/2$ oxygen atoms, which take $3x$ electrons. The Ga–Ga bonds offer one electron per gallium atom. Setting $3x=1$ gives $x=1/3$.

The argument compares the initial and final states. It does not give the order in which bonds break, the path of an electron or the reaction rate.

## (e) When selenium is released

**Question.** A fraction $g$ of the Ga$_2$Se$_3$ formed reacts further:

$$\mathrm{Ga_2Se_3}+\tfrac32\,\mathrm{O_2}\rightarrow\mathrm{Ga_2O_3}+3\,\mathrm{Se}.$$

Find the new fraction of reacted gallium in the oxide and the share of the electrons supplied by Ga–Ga bonds. Examine $g=0$ and $g=1$.

**Answer.** Count per GaSe that has reacted. The first reaction makes $1/3$ of a formula unit of Ga$_2$Se$_3$, of which $g/3$ reacts further. This moves $2g/3$ gallium atoms into the oxide, so

$$x=\frac13+\frac{2g}{3}=\frac{1+2g}{3}.$$

It also frees $3\times g/3=g$ selenium atoms and consumes another $3\times g/3=g$ oxygen atoms. The total oxygen uptake is $\tfrac12+g$ atoms, which take

$$2\left(\tfrac12+g\right)=1+2g$$

electrons. Gallium is already at $+3$ in the selenide and gives nothing more. The freed selenium goes from $-2$ to 0 and supplies $2g$ electrons. The remaining one comes from the Ga–Ga bond, whose share is

$$S=\frac{1}{1+2g}.$$

At $g=0$ the bonds supply everything. At $g=1$ no selenide remains, and the overall reaction is

$$\mathrm{GaSe}+\tfrac34\,\mathrm{O_2}\rightarrow\tfrac12\,\mathrm{Ga_2O_3}+\mathrm{Se}.$$

All the reacted gallium is then in the oxide, but the Ga–Ga bonds supply only one third of the electrons. The result of part (d) thus depends on selenium staying at $-2$.

## (f) A ten-layer film

**Question.** Six layers of a ten-layer film have reacted completely by the route in part (a). Find the oxygen uptake, the mass gain and the equivalent thicknesses of the products on a fixed area.

Use these rough typical values:

- GaSe: lattice constant $a_0=0.375$ nm, layer pitch 0.797 nm.
- Ga$_2$Se$_3$: cubic lattice constant 0.543 nm, with four selenium atoms per cubic cell.
- Ga$_2$O$_3$: monoclinic cell with edges 1.223, 0.304 and 0.580 nm, angle $103.7^\circ$, and four formula units.
- Oxygen mass: 15.999 u, where $1\,\mathrm u=1.6605\times10^{-24}$ g.

**Answer.** The hexagonal surface cell of GaSe has area

$$A=\frac{\sqrt3}{2}a_0^2=0.1218\ \mathrm{nm^2}.$$

It contains one Ga–Ga bond per layer. Since $1\ \mathrm{nm^2}=10^{-14}\ \mathrm{cm^2}$, the bond density is $1/A=8.21\times10^{14}\ \mathrm{cm^{-2}}$ per layer. One oxygen atom is taken up per broken bond, so six layers take up

$$6\times8.21\times10^{14}=4.93\times10^{15}\ \mathrm{cm^{-2}}$$

oxygen atoms. Multiplication by the mass of an oxygen atom gives a gain of 131 ng/cm$^2$. The reacted fraction is $r=0.6$, so the oxide holds $0.6/3=0.20$ of all the gallium.

The volumes per formula unit are

$$V_{\mathrm{GaSe}}=\frac{0.1218\times0.797}{2}=0.0485\ \mathrm{nm^3},$$

$$V_{\mathrm{Ga_2Se_3}}=\frac34(0.543)^3=0.1201\ \mathrm{nm^3},$$

$$V_{\mathrm{Ga_2O_3}}=\frac{1.223\times0.304\times0.580\,\sin103.7^\circ}{4}=0.0524\ \mathrm{nm^3}.$$

The factor $3/4$ appears because a formula unit of Ga$_2$Se$_3$ has three of the cubic cell's four selenium atoms.

The six layers contain $n=12/A$ GaSe units per unit area. They yield $n/3$ units of selenide and $n/6$ of oxide. The thicknesses are

$$t_{\mathrm{GaSe}}=6\times0.797=4.78\ \mathrm{nm},$$

$$t_{\mathrm{Ga_2Se_3}}=\frac{12}{3A}V_{\mathrm{Ga_2Se_3}}=3.94\ \mathrm{nm},\qquad
t_{\mathrm{Ga_2O_3}}=\frac{12}{6A}V_{\mathrm{Ga_2O_3}}=0.86\ \mathrm{nm}.$$

The products together fill 1.005 times the volume consumed. With rough lattice constants, this means that the volume hardly changes, not that its small increase is established. With these crystal volumes, the oxide has one third of the reacted gallium but less than a fifth of the product thickness. An equivalent thickness spreads each product evenly over the area; it does not show that the product forms a continuous layer.

## (g) Reading a measured mass gain

**Question.** How far could further oxidation, a less dense oxide and adsorbed water move these results? Take $g=0.10$, an oxide density 0.85 times that of the crystal, and a water monolayer of $10^{15}$ molecules per cm$^2$. The selenium mass is 78.971 u.

**Answer.** For $g=0.10$, part (e) gives $x=0.40$ and $S=1/1.2=0.83$. If the freed selenium stays in the film, the mass gain grows with the oxygen uptake by the factor $1+2g=1.2$, to 157 ng/cm$^2$. If it all leaves, the film loses 0.10 selenium atom per reacted GaSe, or 129 ng/cm$^2$. The net gain is then only 28 ng/cm$^2$.

For the oxide mass of part (f), where $g=0$, the lower density alone raises the oxide thickness from 0.86 to $0.86/0.85=1.01$ nm. Further oxidation would add more oxide. The water monolayer weighs 30 ng/cm$^2$, or 23% of the ideal mass gain of 131 ng/cm$^2$.

The example represents a GaSe flake about 8 nm thick, with rough typical lattice constants. In a real film the oxide may be amorphous, and selenium may escape. Of the effects tried here, with the sizes chosen, the escape of selenium disturbs the mass reading most: further oxidation at $g=0.10$ with loss of all the freed selenium leaves the net gain 79% below the ideal value. A mass gain alone therefore cannot determine how many layers have reacted; the amounts of free and lost selenium and of adsorbed water must also be known. Nor does the atom balance show whether the oxide will stop further oxygen, since that depends on transport and on the continuity of the film.
